# Correlated disorder with a spectral window: apparent mobility edges in one dimension

## Question

I am working with the tight-binding chain

\[
\psi_{n+1}+\psi_{n-1}+\epsilon_n\psi_n=E\psi_n ,\qquad E=2\cos k ,\quad 0<k<\pi ,
\]

with energies in units of the hopping \(t\). A weak potential should backscatter a wave \(k\) into \(-k\) through its Fourier component \(2k\). So I want random site energies whose power spectrum is zero over a whole window of \(2k\), and I expect the Lyapunov exponent to vanish there, with mobility edges at the borders.

My transfer matrices half agree. The exponent drops sharply in the window, but it does not go to zero, and longer chains do not help. Is my disorder badly built, or is the expectation wrong? How do I check the second-order claim cleanly, and could a semiconductor superlattice show the effect?

## Answer

Your disorder may be fine. What vanishes in the window is the coefficient of \(\sigma^2\), where \(\sigma\) is the rms site energy. A term of order \(\sigma^4\) survives in part of the window, and it can be calculated. The borders are therefore apparent mobility edges: the localization length becomes much longer there, not infinite.

### The second-order exponent

Let \(\epsilon_n\) be stationary and Gaussian with zero mean, and define

\[
C(m)=\langle\epsilon_n\epsilon_{n+m}\rangle,\qquad S(q)=\sum_m C(m)e^{iqm},\qquad C(0)=\sigma^2 .
\]

For a real solution put \(z_n=\psi_n-e^{-ik}\psi_{n-1}\). Inserting the chain equation into \(z_{n+1}\) gives

\[
z_{n+1}=(2\cos k-e^{-ik}-\epsilon_n)\psi_n-\psi_{n-1}=e^{ik}z_n-\epsilon_n\psi_n .
\]

Since \(e^{ik}z_n=e^{ik}\psi_n-\psi_{n-1}\), its imaginary part is \(\psi_n\sin k\). Write \(z_n=R_ne^{i\theta_n}\), \(\varphi_n=\theta_n+k\) and \(a_n=\epsilon_n/\sin k\). Then

\[
z_{n+1}=R_ne^{i\varphi_n}\left(1-a_n\sin\varphi_n\,e^{-i\varphi_n}\right),
\]

and the modulus and the phase obey

\[
\frac{R_{n+1}^2}{R_n^2}=1-a_n\sin2\varphi_n+a_n^2\sin^2\varphi_n,\qquad
\varphi_{n+1}=\varphi_n+k+a_n\sin^2\varphi_n+O(a^2).
\]

The Lyapunov exponent \(\lambda\) is the mean of \(\ln(R_{n+1}/R_n)\). With \(\tfrac12\ln(1+x)=\tfrac12x-\tfrac14x^2+\dots\),

\[
\lambda=\left\langle-\tfrac12a_n\sin2\varphi_n+\tfrac12a_n^2\sin^2\varphi_n-\tfrac14a_n^2\sin^22\varphi_n\right\rangle+\dots
\]

Now take the unperturbed phase as uniformly distributed. The rotation by \(k\) per site justifies this at leading order, except near \(k=\pi/2\), where \(4\varphi\) returns to itself at each step and the disorder shapes the distribution. I also stay away from the band edges, where \(a_n\) is not small.

The last two terms give \((\tfrac14-\tfrac18)\langle a^2\rangle=\tfrac18\langle a^2\rangle\). The first term survives because \(\varphi_n\) remembers earlier kicks:

\[
\varphi_n=\varphi+\sum_{m\ge1}a_{n-m}\sin^2(\varphi-mk),
\]

where \(\varphi\) is the unperturbed phase at site \(n\). Expanding \(\sin2\varphi_n\) to first order in the kicks,

\[
-\tfrac12\langle a_n\sin2\varphi_n\rangle=-\tfrac12\sum_{m\ge1}\langle a_na_{n-m}\rangle\left\langle2\cos2\varphi\,\sin^2(\varphi-mk)\right\rangle .
\]

Because \(2\sin^2(\varphi-mk)=1-\cos(2\varphi-2mk)\), the phase average is \(-\tfrac12\cos2mk\), so this term is \(+\tfrac14\sum_{m\ge1}\langle a_na_{n-m}\rangle\cos2mk\). Together,

\[
\lambda=\frac{1}{8\sin^2k}\Big[C(0)+2\sum_{m\ge1}C(m)\cos2mk\Big]+O(\sigma^4)=\frac{S(2k)}{8\sin^2k}+O(\sigma^4).
\]

There is no \(\sigma^3\) term, because odd Gaussian moments vanish.

### Constructing the disorder

Choose a box spectrum,

\[
S(q)=S_0=\frac{\pi\sigma^2}{q_0}\ \ (|q|<q_0),\qquad S(q)=0\ \ (q_0<|q|\le\pi).
\]

The height follows from \(\int_{-\pi}^{\pi}S\,dq/2\pi=\sigma^2\), and the inverse transform is \(C(m)=\sigma^2\sin(q_0m)/(q_0m)\). On a ring of \(N\) sites with \(q_j=2\pi j/N\), set

\[
\epsilon_n=\sum_j\sqrt{S(q_j)/N}\;\xi_j\,e^{iq_jn},\qquad \xi_{-j}=\xi_j^*,\quad\langle|\xi_j|^2\rangle=1,
\]

with independent Gaussian \(\xi_j\). Then \(\langle\epsilon_n\epsilon_{n+m}\rangle=N^{-1}\sum_jS(q_j)e^{iq_jm}\), which tends to \(C(m)\).

The spectrum has period \(2\pi\), so \(S(2k)=0\) for \(q_0<2k<2\pi-q_0\), that is, for \(|E|<2\cos(q_0/2)\). I take \(q_0=2\pi/5\), so \(S_0=2.5\,\sigma^2\) and the edges lie at \(|E|=1.618\). The sampled correlations at distances 1, 2, 3 are 0.7571, 0.2341, −0.1558 in units of \(\sigma^2\); the formula gives 0.7568, 0.2339, −0.1559.

### A clean quantity to measure

In terms of \(w=e^{ik}z\), one site is a rotation followed by the shear \(w\to w-a\,\mathrm{Im}\,w\). Both have determinant 1, so a whole chain acts on the plane of \(z\) with singular values \(s\) and \(1/s\). An initial direction \(\alpha\), measured from the singular axis, is stretched by

\[
|s\cos\alpha+is^{-1}\sin\alpha|=\frac{s+s^{-1}}2\left|1+\rho e^{-2i\alpha}\right|,\qquad \rho=\frac{s-s^{-1}}{s+s^{-1}} .
\]

Since \(|\rho|<1\), the logarithm of the last factor is the real part of a power series without a constant term, and averages to zero. The mean of \(\ln(R_{\rm out}/R_{\rm in})\) over the initial phase is thus \(\ln[(s+s^{-1})/2]\).

This is a transmission. Outside the chain \(\psi_n=Ae^{ikn}+Be^{-ikn}\), with \(B=A^*\) for real \(\psi\), and \(z_n\propto Ae^{ikn}\). The chain maps \(A'=\alpha_cA+\beta_cB\), \(B'=\beta_c^*A+\alpha_c^*B\), with \(|\alpha_c|^2-|\beta_c|^2=1\) and \(|\alpha_c|=(s+s^{-1})/2\). Setting \(B'=0\) gives \(A'=A/\alpha_c^*\), so \(T=1/|\alpha_c|^2\) and

\[
\langle\ln(R_{\rm out}/R_{\rm in})\rangle_{\rm phase}=-\tfrac12\ln T .
\]

In practice, propagate two real solutions that start from \(z=1\) and \(z=i\), and use \(|z_n|^2=\psi_n^2+\psi_{n-1}^2-2\cos k\,\psi_n\psi_{n-1}\). The final sum of the two \(|z|^2\) is \(F=s^2+s^{-2}\), so \(1/T=(F+2)/4\). For a random 40-site sample with \(\sigma=0.5\) and \(k=1\), this route and a direct average over initial phases both give 1.521431.

For weak disorder, write the shear as \(w-\frac{a}{2i}(w-w^*)\). The coefficient of \(w^*\) mixes \(A\) with \(A^*\), and the free rotation gives it a phase \(e^{-2ikn}\), up to a constant. Summing over sites,

\[
-\ln T\simeq|\beta_c|^2\simeq\frac{1}{4\sin^2k}\Big|\sum_n\epsilon_ne^{2ikn}\Big|^2 .
\]

Its average is \(NS(2k)/(4\sin^2k)\) for long chains, in agreement with \(\lambda\).

Two segments in series have \(T=T_1T_2/|1-\sqrt{\mathcal R_1\mathcal R_2}\,e^{i\chi}|^2\), where \(\mathcal R_{1,2}\) are their reflection probabilities and the denominator sums the repeated reflections. If the relative phase \(\chi\) is random, the denominator's logarithm averages to zero, by the same power-series argument. Mean logarithms then add, and a rate found while reflection is weak continues into the localized regime.

### What remains inside the window

When \(S\) vanishes around \(2k\), the first-order reflection is absent apart from end effects that do not grow with \(N\). The next amplitude has two scatterings with free propagation between them. With \(\tilde\epsilon(q)=\sum_n\epsilon_ne^{iqn}\), the sum \(\tilde\epsilon(2k)\) is replaced by

\[
W=\int_{-\pi}^{\pi}\frac{dq}{2\pi}\,\tilde\epsilon(q)\,\tilde\epsilon(2k-q)\,g(q),\qquad g(q)=\frac{1}{2\cos k-2\cos(k-q)} .
\]

The first kick transfers \(q\), the second \(2k-q\), and \(g\) is the inverse energy mismatch of the intermediate wave \(k-q\). In \(\langle|W|^2\rangle\) there are two Gaussian pairings, \(q'=q\) and \(q'=2k-q\). They contribute equally because \(g(2k-q)=g(q)\). Hence

\[
\lambda_4=\frac{1}{8\sin^2k}\frac{\langle|W|^2\rangle}{N}
=\frac{1}{4\sin^2k}\int_{-\pi}^{\pi}\frac{dq}{2\pi}\,\frac{S(q)\,S(2k-q)}{[2\cos k-2\cos(k-q)]^2} .
\]

The other terms of order \(\sigma^4\) contain the first-order amplitude, hence \(S(2k)=0\). The zeros of the denominator, \(q=0\) and \(q=2k\), are harmless for the same reason.

For the box and \(q_0/2<k<q_0\), both factors are nonzero for \(2k-q_0<q<q_0\). With \(x=k-q\) this is \(|x|<X=q_0-k\), so

\[
\lambda_4=\frac{S_0^2}{16\pi\sin^2k}\,J,\qquad J=\int_0^X\frac{dx}{(\cos x-\cos k)^2} .
\]

To find \(J\), start from

\[
\int_0^X\frac{dx}{\cos x-\cos k}=\frac{L}{\sin k},\qquad L=\ln\frac{\sin\frac{k+X}2}{\sin\frac{k-X}2},
\]

which is confirmed by differentiating with respect to \(X\). Differentiating with respect to \(k\) turns the left side into \(-\sin k\,J\). On the right, \(\partial L/\partial k=-\sin X/(\cos X-\cos k)\). Therefore

\[
J=\frac{1}{\sin^2k}\left[\frac{\sin X}{\cos X-\cos k}+\cot k\;L\right].
\]

**At the edge.** Let \(\delta=2k-q_0=k-X\to0^+\). Then \(J\to1/(\delta\sin^2k)\), and \(\lambda_4\to S_0^2/(16\pi\delta\sin^4k)\) diverges. It equals the second-order value just outside, \(S_0/(8\sin^2k)\), at

\[
\delta_*=\frac{S_0}{2\pi\sin^2k} .
\]

This sets the scale on which the expansion fails and the step in \(\lambda\) is rounded; the rounding extends over several \(\delta_*\) on each side.

**Deep in the window.** Two kicks transfer at most \(2q_0\). For \(q_0<k<\pi-q_0\), that is \(|E|<2\cos q_0=0.618\), \(\lambda_4\) vanishes too. Three kicks reach \(3q_0=1.2\pi\), enough for every \(k\) there, so a leading power \(\sigma^6\) is expected.

The range \(k>\pi/2\) follows from \(\psi_n\to(-1)^n\psi_n\), \(\epsilon_n\to-\epsilon_n\), which maps \(k\) to \(\pi-k\) and leaves \(S\) unchanged.

### Transfer-matrix results

I used 4000 chains of 4096 sites and took \(\lambda\) from the growth of \(-\frac12\langle\ln T\rangle\) between sites 512 and 4096. The difference removes the mean reflection from the ends.

Outside the window, at \(\sigma=0.025\) and \(k=0.16\pi\), the formula gives \(0.0015625/(8\times0.2321)=8.42\times10^{-4}\) per site. The chains give \((8.47\pm0.07)\times10^{-4}\).

Inside, at \(\sigma=0.05\):

| \(k/\pi\) | \(\lambda\), transfer matrices | \(\lambda_4\), formula |
|---|---|---|
| 0.26 | \((8.33\pm0.15)\times10^{-6}\) | \(8.27\times10^{-6}\) |
| 0.30 | \((2.41\pm0.05)\times10^{-6}\) | \(2.39\times10^{-6}\) |
| 0.34 | \((7.4\pm0.2)\times10^{-7}\) | \(7.3\times10^{-7}\) |

These chains still reflect weakly, so the table tests the growth rate; its continuation to long chains rests on the composition argument.

White noise with the same \(\sigma=0.05\), at \(k=0.30\pi\), gives \(4.77\times10^{-4}\), about 200 times more. The suppression thus comes from the missing component, not from a smaller variance.

The cleanest answer to your second question is the power of \(\sigma\). Between \(\sigma=0.025\) and 0.05 it is 1.98 at \(k=0.16\pi\). Between 0.05 and 0.1 it is 4.12 at \(k=0.30\pi\), so no \(\sigma^2\) term is visible. At \(k=0.46\pi\), between 0.2 and 0.3, it is 6.54. That is clearly beyond fourth order; I would guess that the excess over 6 comes from still higher orders at this large \(\sigma\).

### A superlattice

Take 5 nm wells and 2.5 nm barriers, an offset of 0.25 eV, and masses \(m_w=0.067\) and \(m_b=0.09\) electron masses, roughly the GaAs/AlGaAs regime. Matching \(\psi\) and \(\psi'/m\) at the interfaces gives a unit-determinant matrix per layer. Half the trace of their product is the Bloch condition

\[
\cos Kd=\cos q_ww\cosh\kappa b+\tfrac12(\eta-\eta^{-1})\sin q_ww\sinh\kappa b,\qquad\eta=\frac{\kappa m_w}{q_wm_b},
\]

with well width \(w\), barrier width \(b\), period \(d=w+b\), well wave number \(q_w\) and barrier decay constant \(\kappa\). The lowest miniband runs from 59.9 to 97.9 meV, and its first cosine coefficient gives \(t=9.38\) meV. The coefficient is negative, which the mapping \(k\to\pi-k\) absorbs.

Choose \(\sigma=0.2t=1.88\) meV. The second-order edges lie at \(\pm1.618\times9.38=\pm15.2\) meV from the miniband's mean energy. The nearest-neighbour chain then gives, as a rough guide to either half of the miniband:

| \(k/\pi\) | \(\lvert E\rvert\) (meV) | \(1/\lambda\) (periods) | typical \(T\), 100 periods |
|---|---|---|---|
| 0.16 | 16.4 | 21.6 | 0.0001 |
| 0.18 | 15.8 | 28.7 | 0.001 |
| 0.24 | 13.7 | 181 | 0.32 |
| 0.30 | 11.0 | 1270 | 0.84 |

"Typical" means \(\exp\langle\ln T\rangle\). In length, \(1/\lambda\) grows from 0.16 µm to 9.5 µm between the first and last rows. This is a steep crossover, not a transition. The leading formulas are now only rough: relative to them, \(\lambda\) is 14% lower at \(0.16\pi\) and 29% higher at \(0.30\pi\). The scale of the edge rounding is \(\delta_*=0.1/(2\pi\times0.3455)=0.046\), or \(t\,\delta_*\sin(q_0/2)=0.25\) meV.

A real structure breaks several assumptions, most seriously phase coherence. With a phase-breaking time of 1 ps (a rough value), the coherent path in the nearest-neighbour chain is 14 periods at \(0.16\pi\) and 23 at \(0.30\pi\). In the layered model the lower and upper halves of the miniband give 10 and 20 periods at \(0.16\pi\), and 18 and 28 at \(0.30\pi\). All these paths are shorter than the corresponding localization lengths, so most of the contrast in the table would be lost: over 14 periods at \(0.16\pi\), \(e^{-2\lambda N}\) is about 0.27, a factor of a few below the value in the window instead of a factor of about \(10^4\). At fixed velocity, 100 coherent periods at \(0.16\pi\) would need about 5 to 10 ps, depending on the half of the miniband.

Uncontrolled disorder matters next. An assumed white component of 1 meV rms would by itself give \(1/\lambda=461\) periods at \(0.30\pi\); together with the designed disorder it leaves about 320 periods instead of 1270. One extra monolayer in a well shifts its level by about −5 meV, more than \(\sigma\), so the designed energies cannot be set by whole-monolayer width changes; a finer control such as well composition is needed. The model also assumes laterally uniform layers, and I have not sized the scattering from lateral roughness.

The miniband is not an exact cosine, and this changes the lengths in the table as well as the edges. Second-neighbour hopping of 0.88 meV by itself shifts both edges up by about 0.55 meV (with the higher harmonics the lower and upper edges move by 0.60 and 0.41 meV) and makes the lower half of the miniband slower than the upper. If disorder with the same spectrum and the same rms level shift is put into the well potentials of the layered model, \(1/\lambda\) at a Bloch phase \(0.30\pi\) from the lower and upper miniband edges is about 510 and 3400 periods, against 1270 in the chain. The window survives, but the tabulated lengths are good only to a factor of about three. Nonparabolicity changes \(t\) by a few percent, with an uncertain sign: a rough increase of the well mass alone lowers \(t\) to 9.06 meV, while also lowering the barrier mass, as is appropriate below the barrier's band edge, raises it to about 9.5 to 9.7 meV. At 4 K the thermal energy is 0.34 meV, comparable with the scale \(t\,\delta_*\sin(q_0/2)\) of the edge rounding. A field of 13 V/cm already tilts 100 periods by 1 meV, so the bias must be small. The remaining values are in the numerical output.

## Computed values

```
q0/pi = 0.40; S/sigma^2 in box = 2.500; 4000 chains of 4096 sites
correlation at distance 1, 2, 3: sampled 0.7571 0.2341 -0.1558
  formula 0.7568 0.2339 -0.1559
second-order edge |E|/t = 1.6180; fourth-order edge |E|/t = 0.6180
40-site sample, sigma 0.5 t, k = 1: -1/2 ln T = 1.521431, phase average of ln R = 1.521431
weak samples: -ln T over Born formula = 0.99950
Outside window, sigma = 0.025 t: k/pi, lambda, std error, formula (per site)
  0.16 8.4734e-04 7.1e-06 8.4155e-04
  0.18 6.7191e-04 6.2e-06 6.8027e-04
Inside window, sigma = 0.05 t: k/pi, lambda, std error, fourth-order formula
  0.26 8.330e-06 1.5e-07 8.274e-06
  0.30 2.405e-06 4.6e-08 2.391e-06
  0.34 7.355e-07 1.5e-08 7.270e-07
white noise, sigma = 0.05 t, k/pi = 0.30: lambda = 4.770e-04, formula 4.775e-04 per site
power of sigma at k/pi = 0.16 (0.025 to 0.05 t): 1.98
power of sigma at k/pi = 0.30 (0.05 to 0.1 t): 4.12
power of sigma at k/pi = 0.46 (0.2 to 0.3 t): 6.54
SUPERLATTICE: well 5.0 nm, barrier 2.5 nm, offset 0.25 eV, masses 0.067, 0.09 m_e
miniband 59.86 to 97.94 meV, mean 77.08 meV; t = 9.379 meV
shift of t, mesh 16 to 32: 5.3e-09 meV
sigma = 0.2 t = 1.876 meV; second-order edges at +-15.17 meV, fourth-order at +-5.80 meV
k/pi, E/t, |E| (meV), lambda, std error, 1/lambda (periods), (nm), typical T of 100
  0.16 1.753 16.44 4.63e-02 6e-05 21.6 162 0.000104
  0.18 1.689 15.84 3.49e-02 5e-05 28.7 215 0.000993
  0.24 1.458 13.67 5.54e-03 2e-05 181 1.35e+03 0.317
  0.26 1.369 12.84 2.73e-03 1e-05 366 2.74e+03 0.548
  0.30 1.176 11.03 7.89e-04 7e-06 1.27e+03 9.51e+03 0.84
  0.34 0.964 9.04 2.48e-04 3e-06 4.03e+03 3.02e+04 0.941
  0.46 0.251 2.35 2.19e-06 6e-08 4.57e+05 3.43e+06 0.994
leading formulas at sigma = 0.2 t: k/pi 0.16: 5.39e-02; 0.30: 6.12e-04 per site
edge rounding: 0.0461 rad in 2k, 0.254 meV
NEGLECTED EFFECTS
second-neighbour hopping 0.884 meV, edge shift 0.546 meV
gap to second miniband: 139 meV
rms change of hopping if all wells move by sigma: 0.057 meV
t with mass raised for gap 1.5 eV (rough): 9.06 meV
level shift for one extra monolayer (0.283 nm): -4.93 meV
residual white disorder 1.0 meV (assumed), k/pi 0.30: 1/lambda = 461 periods
phase-breaking time 1 ps (rough): path at k/pi 0.16, 0.30: 13.7, 23.1 periods
thermal energy at 4.0 K: 0.345 meV
field that tilts 100 periods by 1 meV: 13.3 V/cm
```
